# Thermal and quantum escape from a Josephson washboard near critical current: a numerical check

```python
"""
Escape of the phase of a current-biased Josephson junction near its critical
current. Results under test, for weak friction and a barrier dU >> hbar*w:
  quantum exponent       B/hbar = 7.2 dU/(hbar w)
  crossover temperature  T_cr = hbar w/(2 pi k)
Symbols: i = I/Ic; EJ = hbar Ic/(2e); M = C (hbar/2e)^2 is the phase mass;
w = angular plasma frequency at the given bias; v = dU/(hbar w).
Cubic well: V = M w^2 q^2 (1-q/q0)/2, q measured from the minimum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import lu_factor, lu_solve
from scipy.optimize import brentq
from scipy.special import ellipk

hbar, k_B, e = const.hbar, const.k, const.e
pi = np.pi


def washboard(i):
    """Full cosine potential: barrier/EJ, well and top frequencies in units
    sqrt(EJ/M), and bounce action in units sqrt(M EJ)."""
    U = lambda f: -np.cos(f) - i * f
    slope = lambda f: np.sin(f) - i
    low = brentq(slope, 0, pi / 2, xtol=1e-14)
    top = brentq(slope, pi / 2, pi, xtol=1e-14)
    h = 1e-3
    curvature = lambda f: (U(f + h) - 2 * U(f) + U(f - h)) / h**2
    exit_phase = brentq(lambda f: U(f) - U(low), top, top + 2 * (top - low))
    action = 2 * quad(lambda f: np.sqrt(max(0.0, 2 * (U(f) - U(low)))),
                      low, exit_phase, epsabs=1e-12, limit=200)[0]
    return (U(top) - U(low), np.sqrt(curvature(low)),
            np.sqrt(-curvature(top)), action)


def cubic_barrier(i):
    return 4 * np.sqrt(2) / 3 * (1 - i)**1.5


def cubic_frequency(i):
    return (2 * (1 - i))**0.25


def quantum_rate(v):
    """Semiclassical ground-state decay rate divided by w."""
    return np.sqrt(864 * pi * v) * np.exp(-7.2 * v) / (2 * pi)


def resonance_rate(v, size=160, angle=pi / 10):
    """Decay rate/w of the lowest cubic resonance by complex scaling,
    in units hbar = M = w = 1 and an oscillator basis."""
    n = np.arange(size + 4)
    off = np.sqrt(n[1:] / 2)
    x = np.diag(off, 1) + np.diag(off, -1)
    x2 = x @ x
    x3 = (x2 @ x)[:size, :size]
    x2 = x2[:size, :size]
    p2 = np.diag(2 * n[:size] + 1.0) - x2
    q0 = np.sqrt(13.5 * v)
    z = np.exp(1j * angle)
    H = p2 / (2 * z**2) + z**2 * x2 / 2 - z**3 * x3 / (2 * q0)
    shift = 0.5 - 11 / (432 * v)
    factors = lu_factor(H - shift * np.eye(size))
    state = np.zeros(size, complex)
    state[0] = 1
    for _ in range(12):
        state = lu_solve(factors, state)
        state /= np.linalg.norm(state)
    energy = (state @ H @ state) / (state @ state)
    return -2 * energy.imag


def roots(eps):
    return np.sort(np.roots([1, -1, 0, eps / 6.75]).real)


def reduced_action(eps):
    """S(E) w/dU at eps = E/dU, by quadrature between turning points."""
    r1, r2, r3 = roots(eps)
    mid, half = (r2 + r3) / 2, (r3 - r2) / 2
    f = lambda t: np.cos(t)**2 * np.sqrt(max(0.0, mid + half*np.sin(t) - r1))
    return 2 * np.sqrt(27 * 6.75) * half**2 * quad(f, -pi / 2, pi / 2)[0]


# Full cosine potential against the near-critical formulas
for i, tol in ((0.985, 1e-2), (0.999, 1e-3)):
    barrier, w_low, w_top, action = washboard(i)
    assert abs(barrier / cubic_barrier(i) - 1) < tol
    assert abs(w_low / cubic_frequency(i) - 1) < tol
    assert abs(w_top / w_low - 1) < 1e-5
    assert abs(action * w_low / barrier / 7.2 - 1) < tol

# Tail amplitude of the bounce, in units q0
cut = 1e-4
tail = cut * np.exp(quad(lambda s: np.exp(s) / (np.exp(s) *
                    np.sqrt(-np.expm1(s))), np.log(cut), 0)[0])
assert abs(tail - 4) < 1e-3

# True resonance widths against exponent and prefactor
levels = (2.0, 2.5, 3.0)
widths = [resonance_rate(v) for v in levels]
for v, width in zip(levels, widths):
    assert abs(resonance_rate(v, 120, 0.28) / width - 1) < 1e-3
ratios = [g / quantum_rate(v) for v, g in zip(levels, widths)]
assert ratios[0] < ratios[1] < ratios[2] < 1
# Removing a correction proportional to 1/v must leave a limit close to one
limit = (levels[2]*ratios[2] - levels[0]*ratios[0]) / (levels[2] - levels[0])
assert abs(limit - 1) < 0.02
slope = -np.log(widths[2] / widths[0] * np.sqrt(levels[0] / levels[2]))
slope /= levels[2] - levels[0]
assert abs(slope - 7.2) < 0.1

# Period from energy derivative of the action against its elliptic form
periods = []
for eps in (0.95, 0.8, 0.5, 0.2, 0.05):
    d = 1e-4
    period = -(reduced_action(eps + d) - reduced_action(eps - d)) / (2 * d)
    r1, r2, r3 = roots(eps)
    m = (r3 - r2) / (r3 - r1)
    assert abs(period / (4*ellipk(m)*(1 - m + m*m)**0.25) - 1) < 1e-4
    periods.append(period)
assert periods[0] > 2 * pi and np.all(np.diff(periods) > 0)

# Dominant escape energy on both sides of the predicted crossover
energy_grid = np.linspace(0, 1, 401)
S_grid = np.array([reduced_action(eps) for eps in energy_grid])


def best_path(t):
    """t = T/T_cr; returns E/dU and exponent in units dU/(hbar w)."""
    total = 2 * pi / t * energy_grid + S_grid
    j = np.argmin(total)
    return energy_grid[j], total[j]


assert best_path(1.05)[0] == 1
assert 0 < best_path(0.95)[0] < 0.99
paths = [(t, *best_path(t)) for t in (0.95, 0.9, 0.7, 0.5)]

# Worked junction
Ic, C, bias = 10e-6, 5e-12, 0.985
EJ = hbar * Ic / (2 * e)
M = C * (hbar / (2 * e))**2
w0 = np.sqrt(2 * e * Ic / (hbar * C))


def junction(i):
    w = w0 * cubic_frequency(i)
    dU = EJ * cubic_barrier(i)
    v = dU / (hbar * w)
    return w, dU, v, w * quantum_rate(v), hbar * w / (2 * pi * k_B)


w, dU, v, rate, T_cr = junction(bias)
b = dU / (k_B * T_cr)
thermal = w / (2 * pi) * np.exp(-b)
# Classical one-way flux over the top divided by the well population
population = quad(lambda q: np.exp(-6.75 * b * q*q * (1 - q)),
                  -1, 2 / 3, points=[0], epsabs=1e-12)[0]
flux_rate = w * np.exp(-b) / np.sqrt(2 * pi * 13.5 * b) / population
assert abs(flux_rate / thermal - 1) < 0.02

width_rate = w * resonance_rate(v)
assert abs(width_rate / rate - 1) < 0.12
barrier, w_low, w_top, action = washboard(bias)
full_exponent = action * np.sqrt(M * EJ) / hbar
T_full = hbar * w0 * w_low / (2 * pi * k_B)
T_exponents = hbar * w / (7.2 * k_B)
T_rates = dU / (k_B * np.log(w / (2 * pi) / rate))

print(f"critical current Ic = {Ic*1e6:.1f} uA")
print(f"capacitance C = {C*1e12:.1f} pF")
print(f"bias I/Ic = {bias:.3f}")
print(f"Josephson energy EJ/k = {EJ/k_B:.2f} K")
print(f"zero-bias plasma frequency w0/2pi = {w0/(2*pi)/1e9:.3f} GHz")
print(f"plasma frequency at bias w/2pi = {w/(2*pi)/1e9:.3f} GHz")
print(f"barrier dU/k = {dU/k_B:.4f} K")
print(f"barrier ratio dU/(hbar w) = {v:.3f}")
print(f"quantum exponent, cubic = {7.2*v:.2f}")
print(f"quantum exponent, full cosine = {full_exponent:.2f}")
print(f"prefactor sqrt(864 pi dU/(hbar w)) = {np.sqrt(864*pi*v):.1f}")
print(f"semiclassical quantum rate = {rate:.3g} 1/s")
print(f"cubic resonance rate, complex scaling = {width_rate:.3g} 1/s")
print(f"crossover temperature T_cr, cubic = {T_cr*1e3:.2f} mK")
print(f"crossover temperature T_cr = {T_cr:.5f} K")
print(f"crossover temperature, full cosine = {T_full*1e3:.2f} mK")
print(f"equal limiting exponents at T = {T_exponents*1e3:.2f} mK")
print(f"equal limiting rates at T = {T_rates*1e3:.2f} mK")
print(f"thermal exponent at T_cr = {b:.2f}")
print(f"classical thermal rate at T_cr = {thermal:.3g} 1/s")
print(f"classical flux integral / thermal formula = {flux_rate/thermal:.4f}")
print(f"bounce tail amplitude / q0 = {tail:.4f}")
for i in (0.985, 0.999):
    u, wl, wt, s = washboard(i)
    print(f"full cosine I/Ic={i:.3f}: B w/dU = {s*wl/u:.4f}, "
          f"dU/cubic = {u/cubic_barrier(i):.5f}")
for level, ratio in zip(levels, ratios):
    print(f"dU/(hbar w)={level:.1f}: resonance/semiclassical rate = {ratio:.4f}")
print(f"rate ratio extrapolated to high barrier = {limit:.4f}")
print(f"exponent slope from resonance widths = {slope:.3f}")
for t, energy, coefficient in paths:
    print(f"T/T_cr={t:.2f}: best E/dU = {energy:.3f}, "
          f"exponent/(dU/(hbar w)) = {coefficient:.3f}")
for i in (0.980, 0.985, 0.990):
    _, _, vi, gi, Ti = junction(i)
    print(f"I/Ic={i:.3f}: dU/(hbar w) = {vi:.3f}, "
          f"quantum rate = {gi:.3g} 1/s, T_cr = {Ti*1e3:.2f} mK")
print("checks complete")
```

Printed output:

```
critical current Ic = 10.0 uA
capacitance C = 5.0 pF
bias I/Ic = 0.985
Josephson energy EJ/k = 238.37 K
zero-bias plasma frequency w0/2pi = 12.407 GHz
plasma frequency at bias w/2pi = 5.164 GHz
barrier dU/k = 0.8257 K
barrier ratio dU/(hbar w) = 3.332
quantum exponent, cubic = 23.99
quantum exponent, full cosine = 24.05
prefactor sqrt(864 pi dU/(hbar w)) = 95.1
semiclassical quantum rate = 18.7 1/s
cubic resonance rate, complex scaling = 17.5 1/s
crossover temperature T_cr, cubic = 39.44 mK
crossover temperature T_cr = 0.03944 K
crossover temperature, full cosine = 39.37 mK
equal limiting exponents at T = 34.42 mK
equal limiting rates at T = 42.48 mK
thermal exponent at T_cr = 20.94
classical thermal rate at T_cr = 4.17 1/s
classical flux integral / thermal formula = 0.9930
bounce tail amplitude / q0 = 3.9998
full cosine I/Ic=0.985: B w/dU = 7.2000, dU/cubic = 1.00075
full cosine I/Ic=0.999: B w/dU = 7.2000, dU/cubic = 1.00005
dU/(hbar w)=2.0: resonance/semiclassical rate = 0.8921
dU/(hbar w)=2.5: resonance/semiclassical rate = 0.9158
dU/(hbar w)=3.0: resonance/semiclassical rate = 0.9308
rate ratio extrapolated to high barrier = 1.0084
exponent slope from resonance widths = 7.157
T/T_cr=0.95: best E/dU = 0.688, exponent/(dU/(hbar w)) = 6.559
T/T_cr=0.90: best E/dU = 0.458, exponent/(dU/(hbar w)) = 6.766
T/T_cr=0.70: best E/dU = 0.058, exponent/(dU/(hbar w)) = 7.144
T/T_cr=0.50: best E/dU = 0.003, exponent/(dU/(hbar w)) = 7.199
I/Ic=0.980: dU/(hbar w) = 4.774, quantum rate = 0.000745 1/s, T_cr = 42.38 mK
I/Ic=0.985: dU/(hbar w) = 3.332, quantum rate = 18.7 1/s, T_cr = 39.44 mK
I/Ic=0.990: dU/(hbar w) = 2.007, quantum rate = 1.82e+05 1/s, T_cr = 35.64 mK
checks complete
```
